# Separating localized from extended vibrations in damaged silicon by participation scaling: a numerical check

```python
"""Participation-number scaling of vibrations in amorphous silicon networks.

Result under test: P = 1/sum_i w_i^2 (w_i = weight of a normalized mode on
atom i) grows like the atom number N for extended modes and stays nearly
constant for localized modes at the top of the spectrum.
Program units: bond length d = 1, stretching constant alpha = 1, mass M = 1.
Then an eigenvalue lam of the dynamical matrix is omega^2 in units alpha/M.
Arrays: x[3, atom] positions, nb[4, atom] bonded neighbours,
R[3, 4, atom] bond vectors. Matrix rows are ordered 3*atom + component.
"""
import numpy as np
import scipy.sparse as sp
from scipy import constants as const
from scipy.linalg import eigh, eigvalsh, lu_factor, lu_solve
from scipy.optimize import minimize
from scipy.sparse.linalg import LinearOperator, eigsh

rng = np.random.default_rng(7)

# round model parameters in SI units
D_BOND, ALPHA, BETA_SI = 0.235e-9, 44.0, 12.0
MASS = 28.0855 * const.atomic_mass
POWER = 9                         # stretching stiffness falls as r^-POWER
BETA = BETA_SI / ALPHA
OMEGA0 = np.sqrt(ALPHA / MASS)
CM = OMEGA0 / (2 * np.pi * const.c * 100)       # cm^-1 per unit frequency
EV = ALPHA * D_BOND**2 / const.e                # eV per unit energy
NM = D_BOND * 1e9
A_CELL = 4 / np.sqrt(3)                         # cubic lattice constant / d
LINE = 8 * (1 + BETA)                           # crystal optical eigenvalue
LAM_MID = 0.36 * LINE                           # mid-band target
DAMAGE = 0.45                                   # damage switches per atom
I4 = np.arange(4)
OFF = (1 - np.eye(4))[:, :, None]


def diamond(m):
    """Diamond supercell of m*m*m cubic cells, with sublattice signs."""
    fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
    points, signs = [], []
    for cell in np.ndindex(m, m, m):
        for f in fcc:
            points += [f + cell, f + cell + 0.25]
            signs += [1, -1]
    x = np.array(points).T * A_CELL
    box = m * A_CELL
    diff = x[:, :, None] - x[:, None, :]
    diff -= box * np.rint(diff / box)
    near = np.abs((diff**2).sum(0) - 1) < 0.1
    nb = np.nonzero(near)[1].reshape(-1, 4).T
    return x, np.ascontiguousarray(nb), box, np.array(signs)


def bond_vectors(x, nb, box, image=None):
    """Bond vectors; periodic images are the nearest ones unless given."""
    dx = np.take(x, nb, axis=1) - x[:, None, :]
    if image is None:
        image = np.rint(dx / box)
    return dx - image * box, image


def network(R, final=True, w=None):
    """Energy per atom, coupling matrix M, and dE/dR = M R.
    final: softening stretch; otherwise harmonic stretch (for building).
    w = 0 switches a bond off (1 keeps it)."""
    gram = R[0][:, None] * R[0] + R[1][:, None] * R[1] + R[2][:, None] * R[2]
    r = np.sqrt(gram[I4, I4])
    s = gram + 1 / 3
    bend = BETA * s * OFF
    if w is not None:
        bend = bend * w[:, None] * w
    if final:
        stretch = 1.5 / (POWER - 1) * (
            r - 1 + (r**(2.0 - POWER) - 1) / (POWER - 2))
        tension = 1.5 / (POWER - 1) * (1 - r**(1.0 - POWER)) / r
    else:
        stretch = 0.75 * (r - 1)**2
        tension = 1.5 * (r - 1) / r
    if w is not None:
        stretch, tension = stretch * w, tension * w
    energy = stretch.sum(0) + 3 / 16 * (bend * s).sum((0, 1))
    M = 0.75 * bend
    M[I4, I4] = tension
    return energy, M, np.stack([(M * c).sum(1) for c in R])


def gradient(F, nb):
    g = -F.sum(1)
    flat = nb.ravel()
    for c in range(3):
        g[c] += np.bincount(flat, F[c].ravel(), minlength=nb.shape[1])
    return g


def energy_gradient(x, nb, box, w=None, final=True, image=None):
    R, _ = bond_vectors(x, nb, box, image)
    e, _, F = network(R, final, w)
    return e.sum(), gradient(F, nb)


def quick_relax(x, nb, box, steps):
    """Heavy-ball descent with the harmonic stretch, whose bounded
    stiffness keeps the fixed step stable for long bonds as well.
    Returns positions, energy per atom and longest bond per atom."""
    _, image = bond_vectors(x, nb, box)
    shift = image * box
    v = np.zeros_like(x)
    for _ in range(steps):
        R = np.take(x, nb, axis=1) - x[:, None, :] - shift
        F = network(R, False)[2]
        v = np.clip(0.8 * v - 0.06 * gradient(F, nb), -0.15, 0.15)
        x = x + v
    R = np.take(x, nb, axis=1) - x[:, None, :] - shift
    return x, network(R, False)[0], np.sqrt((R**2).sum(0)).max(0)


def short_ring(links, i, j):
    """True if bond i-j closes a ring of three or four atoms."""
    near_i, near_j = set(links[i]) - {j}, set(links[j]) - {i}
    if near_i & near_j:
        return True
    return any(m in near_j for k in near_i for m in links[k])


def switch_round(x, links, box, kT, limit):
    """Many separated bond switches at once on chains a-b-c-d, accepted on
    local energy and only if no bond nearby is left longer than limit.
    Given a, b, c, the atom d farthest from a is taken (trans chain)."""
    n = x.shape[1]
    nb = np.ascontiguousarray(np.array(links).T)
    x, before, _ = quick_relax(x, nb, box, 5)
    R, _ = bond_vectors(x, nb, box)
    picks = rng.integers(n, size=n // 6)
    to_c, to_a = rng.integers(4, size=(2, n // 6))
    chain = (R[:, to_c, picks] - R[:, to_a, picks])[:, None, :]
    span = chain + R[:, :, nb[to_c, picks]]
    to_d = (span**2).sum(0).argmax(0)
    owner, moves = [-1] * n, []
    for b, s1, s2, s3 in zip(picks.tolist(), to_c.tolist(),
                             to_a.tolist(), to_d.tolist()):
        if owner[b] >= 0:
            continue
        c, a = links[b][s1], links[b][s2]
        d = links[c][s3]
        if a == c or d == b or a == d or a in links[c] or d in links[b]:
            continue
        core = (a, b, c, d)
        shell = {j for i in core for j in links[i]}
        if any(owner[j] >= 0 for j in shell):
            continue
        rows = [list(links[i]) for i in core]
        links[b][links[b].index(a)] = d
        links[a][links[a].index(b)] = c
        links[c][links[c].index(d)] = a
        links[d][links[d].index(c)] = b
        if short_ring(links, a, c) or short_ring(links, b, d):
            for i, row in zip(core, rows):
                links[i] = row
            continue
        for j in shell:
            for k in links[j] + [j]:
                if owner[k] < 0:
                    owner[k] = len(moves)
        moves.append((core, rows))
    nb = np.ascontiguousarray(np.array(links).T)
    moved, after, reach = quick_relax(x, nb, box, 15)
    owner = np.array(owner)
    mine = owner >= 0
    change = np.bincount(owner[mine], (after - before)[mine],
                         minlength=len(moves))
    longest = np.zeros(len(moves))
    np.maximum.at(longest, owner[mine], reach[mine])
    keep = change < -kT * np.log(rng.random(len(moves)))
    keep &= longest < limit
    for (core, rows), good in zip(moves, keep):
        if not good:
            for i, row in zip(core, rows):
                links[i] = row
    back = mine.copy()
    back[mine] = ~keep[owner[mine]]
    moved[:, back] = x[:, back]
    return moved, int(keep.sum())


def settle(x, nb, box, w=None, final=True):
    """Full relaxation with the periodic image of every bond held fixed."""
    _, image = bond_vectors(x, nb, box)

    def target(flat):
        e, g = energy_gradient(flat.reshape(3, -1), nb, box, w, final, image)
        return e, g.ravel()
    for _ in range(4):
        out = minimize(target, x.ravel(), jac=True, method="L-BFGS-B",
                       options=dict(maxcor=20, maxiter=3000, maxfun=4000,
                                    ftol=1e-16, gtol=1e-8))
        x = out.x.reshape(3, -1)
        force = np.abs(target(out.x)[1]).max()
        if force < 1e-6:
            break
    assert force < 1e-4, f"residual force {force:.2e}, {out.message}"
    if w is None:
        assert np.array_equal(image, bond_vectors(x, nb, box)[1])
    return x


def hessian(x, nb, box, w=None, twist=False, uniform=False):
    """Sparse dynamical matrix. twist: antiperiodic along x.
    uniform: every bond gets crystal stretching stiffness and no tension."""
    n = x.shape[1]
    R, image = bond_vectors(x, nb, box)
    M = network(R, True, w)[1]
    r = np.sqrt((R**2).sum(0))
    curvature = 1.5 * r**(-float(POWER))
    bend = 0.75 * BETA * OFF * np.ones(n)
    if w is not None:
        bend, curvature = bend * w[:, None] * w, curvature * w
    if uniform:
        curvature = np.full_like(r, 1.5)
        M[I4, I4] = 0
    s = (curvature - M[I4, I4]) / r**2
    T, c = R.transpose(2, 1, 0), bend.transpose(2, 0, 1)
    K = (np.einsum("iab,ibm,ian->iambn", c, T, T)
         + np.einsum("iab,mn->iambn", M.transpose(2, 0, 1), np.eye(3)))
    own = (np.einsum("iab,ibm,ibn->iamn", c, T, T)
           + np.einsum("ia,iam,ian->iamn", s.T, T, T))
    for a in range(4):
        K[:, a, :, a, :] += own[:, a]
    K = np.ascontiguousarray(K).reshape(n, 12, 12)
    blocks = sp.bsr_matrix((K, np.arange(n), np.arange(n + 1)),
                           shape=(12 * n, 12 * n))
    sign = np.ones((4, n))
    if twist:
        sign[image[0] % 2 != 0] = -1
    rows = np.arange(4 * n)
    diff = (sp.csr_matrix((sign.T.ravel(), (rows, nb.T.ravel())),
                          shape=(4 * n, n))
            - sp.csr_matrix((np.ones(4 * n), (rows, rows // 4)),
                            shape=(4 * n, n)))
    G = sp.kron(diff, sp.identity(3)).tocsr()
    return (G.T @ blocks.tocsr() @ G).tocsr()


def weights(vec):
    return (vec.reshape(vec.shape[0] // 3, 3, -1)**2).sum(1)


def participation(vec):
    return 1 / (weights(vec)**2).sum(0)


def solve(H):
    return eigh(H.toarray(), driver="evd", check_finite=False)


def geo(values):
    return np.exp(np.mean(np.log(values)))


# ---- crystal: optical line from the matrix against the closed formula
xc, nbc, boxc, sub = diamond(2)
Hc = hessian(xc, nbc, boxc)
optical = np.zeros((64, 3))
optical[:, 0] = sub / 8.0
optical = optical.ravel()
assert np.abs(Hc @ optical - LINE * optical).max() < 1e-10
crystal_top = eigvalsh(Hc.toarray())[-1]

# ---- build all damaged cells together
plan = [2] * 10 + [3] * 4 + [4] * 2 + [5]
xs, nbs, boxes, starts, total = [], [], [], [], 0
library = {m: diamond(m) for m in set(plan)}
for m in plan:
    x0, nb0, box0, _ = library[m]
    xs.append(x0)
    nbs.append(nb0 + total)
    boxes.append(np.full(x0.shape[1], box0))
    starts.append(total)
    total += x0.shape[1]
x, box_all = np.concatenate(xs, 1), np.concatenate(boxes)
links = np.concatenate(nbs, 1).T.tolist()
damage_count = anneal_count = 0
for kT in 0.1 * 1.03**np.arange(110):
    x, k = switch_round(x, links, box_all, kT, 1.6)
    damage_count += k
    if damage_count >= DAMAGE * total:
        break
for kT in np.linspace(0.02, 0.002, 195):
    x, k = switch_round(x, links, box_all, kT, 1.4)
    anneal_count += k
nb_all = np.ascontiguousarray(np.array(links).T)
x = quick_relax(x, nb_all, box_all, 100)[0]

cells = {}
for m, start in zip(plan, starts):
    n = 8 * m**3
    nb = np.ascontiguousarray(nb_all[:, start:start + n] - start)
    assert nb.min() >= 0 and nb.max() < n
    box = m * A_CELL
    rough = settle(x[:, start:start + n], nb, box, final=False)
    cells.setdefault(n, []).append((settle(rough, nb, box), nb, box))

# ---- gradient and matrix against finite differences, off equilibrium
xt, nbt, boxt = cells[64][0]
xt = xt + 0.02 * rng.normal(size=xt.shape)
v, h = rng.normal(size=xt.shape), 1e-5
ep, gp = energy_gradient(xt + h * v, nbt, boxt)
em, gm = energy_gradient(xt - h * v, nbt, boxt)
g0 = energy_gradient(xt, nbt, boxt)[1]
assert abs((ep - em) / (2 * h) - (g0 * v).sum()) < 1e-6
Hv = hessian(xt, nbt, boxt) @ v.T.ravel()
assert np.abs(Hv - ((gp - gm) / (2 * h)).T.ravel()).max() < 1e-5

# ---- doubled cell must contain the periodic and antiperiodic spectra
xt, nbt, boxt = cells[64][0]
copy = bond_vectors(xt, nbt, boxt)[1][0].astype(int) % 2
x2 = np.concatenate([xt, xt + np.array([[boxt], [0], [0]])], 1)
nb2 = np.concatenate([nbt + 64 * copy, nbt + 64 * (1 - copy)], 1)
box2 = np.array([2 * boxt, boxt, boxt])[:, None, None]
both = np.concatenate([eigvalsh(hessian(xt, nbt, boxt, twist=t).toarray())
                       for t in (False, True)])
doubled = eigvalsh(hessian(x2, nb2, box2).toarray())
assert np.abs(np.sort(both) - doubled).max() < 1e-8

# ---- inverse participation of a random vector against 5/(3N+2)
u = rng.normal(size=(648, 2000))
u /= np.sqrt((u**2).sum(0))
random_ipr = (1 / participation(u)).mean()
assert abs(random_ipr * (3 * 216 + 2) / 5 - 1) < 0.01

# ---- full diagonalization of the three smaller sizes
sizes = [64, 216, 512]
modes = {n: [] for n in sizes}
for n in sizes:
    for cell in cells[n]:
        lam, vec = solve(hessian(*cell))
        assert np.abs(lam[:3]).max() < 1e-9 and lam[3] > 1e-6
        modes[n].append((lam, vec, participation(vec)))


def nearest_mid(lam):
    return np.argsort(np.abs(lam - LAM_MID))[:round(0.01 * len(lam))]


def band_p(n, lo, hi):
    """Geometric mean P between two fractions counted from the top."""
    return geo(np.concatenate(
        [P[::-1][round(lo * 3 * n):round(hi * 3 * n)]
         for _, _, P in modes[n]]))


def exponent(values):
    return np.polyfit(np.log(sizes), np.log(values), 1)[0]


top_p = [band_p(n, 0, 0.01) for n in sizes]
mid_p = [geo(np.concatenate([P[nearest_mid(lam)] for lam, _, P in modes[n]]))
         for n in sizes]
tau_top, tau_mid = exponent(top_p), exponent(mid_p)
fractions = [0, 0.01, 0.02, 0.04, 0.08, 0.16, 0.32]
taus = [exponent([band_p(n, lo, hi) for n in sizes])
        for lo, hi in zip(fractions[:-1], fractions[1:])]

# ---- held-out larger cell: only the two windows are solved
H_big = hessian(*cells[1000][0])
start_vec = rng.normal(size=3000)
lam_big, vec_top = eigsh(H_big, k=30, which="LA", ncv=100, v0=start_vec)
factor = lu_factor(H_big.toarray() - LAM_MID * np.eye(3000),
                   overwrite_a=True, check_finite=False)
inverse = LinearOperator(
    (3000, 3000), dtype=float,
    matvec=lambda b: lu_solve(factor, b, check_finite=False))
_, vec_mid = eigsh(H_big, k=30, sigma=LAM_MID, OPinv=inverse, v0=start_vec)
top_big, mid_big = geo(participation(vec_top)), geo(participation(vec_mid))

# ---- boundary twist, radii and local bond length in the 512-atom cells
twist_top, twist_mid, rad_top, rad_mid = [], [], [], []
bond_top, bond_all, angles, ratios, strain, bragg = [], [], [], [], [], []
close_pairs = 0
x_ref = library[4][0]
waves = 2 * np.pi / A_CELL * np.array(
    [[1, 1, 1], [-1, 1, 1], [1, -1, 1], [1, 1, -1]])


def bragg_power(pos):
    return (np.abs(np.exp(1j * waves @ pos).mean(1))**2).mean()


def spacing_ratio(levels):
    s = np.diff(levels)
    return np.minimum(s[1:], s[:-1]) / np.maximum(s[1:], s[:-1])


for cell, (lam, vec, P) in zip(cells[512], modes[512]):
    pos, nb, box = cell
    freq = np.sqrt(np.abs(lam))
    other = np.sqrt(np.abs(eigvalsh(hessian(*cell, twist=True).toarray())))
    center = np.searchsorted(lam, LAM_MID)
    for window, store in ((slice(-15, None), twist_top),
                          (slice(center - 15, center + 15), twist_mid)):
        f = freq[window]
        store.extend(np.abs(other[window] - f) / ((f[-1] - f[0])
                                                  / (len(f) - 1)))
    ratios.extend(spacing_ratio(freq[307:1075]))
    R, _ = bond_vectors(pos, nb, box)
    r = np.sqrt((R**2).sum(0))
    bond_all.append(r.ravel())
    for a in range(4):
        for b in range(a):
            cosine = (R[:, a] * R[:, b]).sum(0) / (r[a] * r[b])
            angles.append(np.degrees(np.arccos(cosine)))
    strain.append(energy_gradient(*cell)[0] / 512 * EV)
    bragg.append(bragg_power(pos) / bragg_power(x_ref))
    sep = pos[:, :, None] - pos[:, None, :]
    sep -= box * np.rint(sep / box)
    dist2 = (sep**2).sum(0)
    close_pairs += ((dist2 < 1.25**2).sum() - 512 - (r < 1.25).sum()) // 2
    W = weights(vec)
    for index, store in ((np.arange(1521, 1536), rad_top),
                         (nearest_mid(lam), rad_mid)):
        for k in index:
            store.append(np.sqrt(W[:, k] @ dist2[W[:, k].argmax()]) * NM)
    bond_top.extend(r.mean(0) @ W[:, -15:])
bond_all, angles = np.concatenate(bond_all), np.concatenate(angles)
goe = []
for _ in range(12):
    a = rng.normal(size=(500, 500))
    goe.extend(spacing_ratio(eigvalsh(a + a.T)[125:375]))

# ---- causes and neglected effects, on one 216-atom cell
pos, nb, box = cells[216][0]


def top_summary(H):
    lam, vec = solve(H)
    return np.sqrt(lam[-6:]).mean() * CM, geo(participation(vec[:, -6:]))


base = top_summary(hessian(pos, nb, box))
equal = top_summary(hessian(pos, nb, box, uniform=True))
scale = 0.98**(-1 / 3)
loose = top_summary(hessian(settle(pos * scale, nb, box * scale),
                            nb, box * scale))
r = np.sqrt((bond_vectors(pos, nb, box)[0]**2).sum(0))
slot, atom = np.unravel_index(r.argmax(), r.shape)
w = np.ones_like(r)
partner = nb[slot, atom]
w[slot, atom] = 0
w[np.nonzero(nb[:, partner] == atom)[0][0], partner] = 0
broken = top_summary(hessian(settle(pos, nb, box, w), nb, box, w))

# anharmonic energy of the highest 512-atom mode at its 300 K amplitude
pos, nb, box = cells[512][0]
lam, vec, _ = modes[512][0]
omega = np.sqrt(lam[-1]) * OMEGA0
thermal = 1 / np.tanh(const.hbar * omega / (2 * const.k * 300))
amplitude = np.sqrt(const.hbar / (2 * MASS * omega) * thermal) / D_BOND
step = amplitude * vec[:, -1].reshape(-1, 3).T
e0, ep, em = [energy_gradient(pos + s * step, nb, box)[0] for s in (0, 1, -1)]
harmonic = lam[-1] * amplitude**2 / 2
even_part = ((ep + em) / 2 - e0) / harmonic - 1
odd_part = (ep - em) / 2 / harmonic

# ---- report
print(f"bond length {NM:.3f} nm, alpha {ALPHA:.0f} N/m, beta {BETA_SI:.0f} N/m")
print(f"stiffness power {POWER}; Si mass {MASS/const.atomic_mass:.4f} u")
print(f"energy unit alpha d^2: {EV:.2f} eV")
print(f"crystal optical line: {np.sqrt(LINE)*CM:.1f} cm^-1")
print(f"highest crystal mode: {np.sqrt(crystal_top)*CM:.1f} cm^-1")
print(f"damage switches per atom: {damage_count/total:.2f}")
print(f"accepted anneal switches per atom: {anneal_count/total:.2f}")
print(f"bond angle mean {angles.mean():.1f}, spread {angles.std():.1f} deg")
print(f"bond mean {bond_all.mean()*NM:.4f}, spread {bond_all.std()*NM:.4f} nm")
print(f"shortest and longest bond (512 cells): {bond_all.min()*NM:.3f}, "
      f"{bond_all.max()*NM:.3f} nm")
print(f"strain energy: {np.mean(strain):.3f} eV/atom")
print(f"Bragg (111) power / crystal: {np.mean(bragg):.3f}")
print(f"random-vector P/N at N=216: {1/random_ipr/216:.3f}")
print(f"mid-band target: {np.sqrt(LAM_MID)*CM:.1f} cm^-1")
for n, t, m in zip(sizes + [1000], top_p + [top_big], mid_p + [mid_big]):
    print(f"N={n}: box {(n/8)**(1/3)*A_CELL*NM:.2f} nm, "
          f"P top 1% {t:.1f}, P mid {m:.1f}")
print(f"exponent top 1%: {tau_top:.2f}; mid-band: {tau_mid:.2f}")
for lo, hi, t in zip(fractions[:-1], fractions[1:], taus):
    print(f"exponent {100*lo:.0f}-{100*hi:.0f}% from top: {t:.2f}")
print(f"P(1000)/P(512): top {top_big/top_p[2]:.2f}, "
      f"mid {mid_big/mid_p[2]:.2f}, N ratio {1000/512:.2f}")
first = next((i for i, t in enumerate(taus) if t > 0.5), len(taus))
edge = np.mean([np.sqrt(lam[::-1][round(fractions[first] * 1536)])
                for lam, _, _ in modes[512]])
edge_mev = edge * OMEGA0 * const.hbar / const.e * 1000
print(f"edge estimate: top {100*fractions[first]:.0f}% of modes")
print(f"edge frequency: {edge*CM:.0f} cm^-1 = {edge_mev:.1f} meV")
highest = max(lam[-1] for lam, _, _ in modes[512])
print(f"highest mode (512 cells): {np.sqrt(highest)*CM:.0f} cm^-1")
print(f"median mode radius: top {np.median(rad_top):.2f}, "
      f"mid {np.median(rad_mid):.2f} nm")
print(f"median twist shift/spacing: top {np.median(twist_top):.3f}, "
      f"mid {np.median(twist_mid):.3f}")
print(f"spacing ratio: inner levels {np.mean(ratios):.3f}, "
      f"random matrices {np.mean(goe):.3f}")
print(f"mean bond seen by top modes: {np.mean(bond_top)*NM:.4f} nm")
print(f"216 cell, top 1%: {base[0]:.1f} cm^-1, P {base[1]:.1f}")
print(f"  equal bond stiffness, no tension: {equal[0]:.1f} cm^-1, P {equal[1]:.1f}")
print(f"  density 2% lower: {loose[0]:.1f} cm^-1, P {loose[1]:.1f}")
print(f"  one broken bond: {broken[0]:.1f} cm^-1, P {broken[1]:.1f}")
print(f"300 K rms mode coordinate of highest mode: {amplitude*NM*1000:.2f} pm")
print(f"anharmonic/harmonic energy: even {100*even_part:.2f}%, "
      f"odd {100*odd_part:.2f}%")
print(f"non-bonded pairs below {1.25*NM:.3f} nm in 1024 atoms: {close_pairs}")

# ---- claims about the disordered networks
assert damage_count >= DAMAGE * total
assert np.mean(bragg) < 0.3
assert 7 < angles.std() < 20
assert tau_top < 0.5 and 0.8 < tau_mid < 1.15
assert 0 < first < len(taus) and taus[-1] > 0.6
assert top_big / top_p[2] < 1.5 < mid_big / mid_p[2] < 2.4
assert np.median(rad_top) < np.median(rad_mid)
assert np.median(twist_top) < 0.5 * np.median(twist_mid)
assert abs(np.mean(ratios) - np.mean(goe)) < 0.04
assert np.mean(bond_top) < bond_all.mean()
assert equal[0] < base[0]
print("finished without a failed check")
```

Printed output:

```
bond length 0.235 nm, alpha 44 N/m, beta 12 N/m
stiffness power 9; Si mass 28.0855 u
energy unit alpha d^2: 15.17 eV
crystal optical line: 520.3 cm^-1
highest crystal mode: 520.3 cm^-1
damage switches per atom: 0.46
accepted anneal switches per atom: 0.17
bond angle mean 108.7, spread 18.3 deg
bond mean 0.2430, spread 0.0188 nm
shortest and longest bond (512 cells): 0.200, 0.404 nm
strain energy: 1.103 eV/atom
Bragg (111) power / crystal: 0.073
random-vector P/N at N=216: 0.602
mid-band target: 312.2 cm^-1
N=64: box 1.09 nm, P top 1% 2.9, P mid 27.4
N=216: box 1.63 nm, P top 1% 2.6, P mid 83.0
N=512: box 2.17 nm, P top 1% 2.5, P mid 187.2
N=1000: box 2.71 nm, P top 1% 2.6, P mid 360.9
exponent top 1%: -0.08; mid-band: 0.92
exponent 0-1% from top: -0.08
exponent 1-2% from top: -0.12
exponent 2-4% from top: -0.02
exponent 4-8% from top: 0.25
exponent 8-16% from top: 0.58
exponent 16-32% from top: 0.77
P(1000)/P(512): top 1.06, mid 1.93, N ratio 1.95
edge estimate: top 8% of modes
edge frequency: 548 cm^-1 = 67.9 meV
highest mode (512 cells): 898 cm^-1
median mode radius: top 0.15, mid 1.05 nm
median twist shift/spacing: top 0.000, mid 0.454
spacing ratio: inner levels 0.548, random matrices 0.532
mean bond seen by top modes: 0.2397 nm
216 cell, top 1%: 769.1 cm^-1, P 2.3
  equal bond stiffness, no tension: 617.9 cm^-1, P 6.0
  density 2% lower: 766.2 cm^-1, P 2.3
  one broken bond: 769.2 cm^-1, P 2.3
300 K rms mode coordinate of highest mode: 2.62 pm
anharmonic/harmonic energy: even 0.21%, odd -4.57%
non-bonded pairs below 0.294 nm in 1024 atoms: 337
finished without a failed check
```
